\section*{Why matchgate circuits are classically simulable and SWAP gates break this}

\section{Two ways to misjudge a circuit}

A circuit on 100 qubits has a state vector of $1.27\times10^{30}$ amplitudes. Judged by that number alone, a circuit of matchgates looks out of reach, and it might be chosen to show that a quantum processor outperforms a classical one. In fact, if the input is a computational-basis state and the gates act on neighbours, 19\,900 real numbers describe its state completely, up to a global phase. The opposite error is as easy: a compiler inserts a few SWAP gates, the efficient method is extended to them by a rule that is guaranteed only for the first, and it returns plausible but wrong numbers. In the eight-qubit example below, one expectation value comes out as 0.468 instead of 0.492.

Both errors are avoided by knowing which operators a gate maps into each other. Matchgates rotate a set of $2n$ operators among themselves. SWAP does not. This loss of closure explains why the method fails; that no other efficient method is expected needs a separate argument, given in Section 6.

\section{Gates, Majorana operators and the rotation}

Take $n$ qubits on an open line, prepared in a computational-basis state and measured in the $Z$ basis. A parity-preserving gate $G(A,B)$ on two neighbours acts as the $2\times2$ unitary $A$ on $\{|00\rangle,|11\rangle\}$ and as $B$ on $\{|01\rangle,|10\rangle\}$. It is a matchgate if
\begin{equation}
\det A=\det B .
\end{equation}
Define the Majorana operators
\begin{equation}
c_{2j-1}=Z_1\cdots Z_{j-1}X_j,\qquad c_{2j}=Z_1\cdots Z_{j-1}Y_j .
\end{equation}
They are Hermitian and obey $\{c_a,c_b\}=2\delta_{ab}$.

For neighbours $j,j+1$ write $c_1,\dots,c_4$ for $c_{2j-1},\dots,c_{2j+2}$ and mark the second qubit by a prime. The $Z$ strings to the left cancel in products of two, so we may use $c_1=X$, $c_2=Y$, $c_3=ZX'$, $c_4=ZY'$. From $XY=iZ$, $YZ=iX$ and $XZ=-iY$,
\begin{align}
Z&=-ic_1c_2, & Z'&=-ic_3c_4, & XX'&=-ic_2c_3,\nonumber\\
YY'&=ic_1c_4, & XY'&=-ic_2c_4, & YX'&=ic_1c_3 .
\end{align}

These six operators generate every matchgate. Dividing the gate by a square root of the common determinant changes only the global phase and puts $A$ and $B$ in $SU(2)$. The Pauli matrices of the even block are $(XX'-YY')/2$, $(XY'+YX')/2$ and $(Z+Z')/2$, which vanish on the odd block. Those of the odd block are $(XX'+YY')/2$, $(YX'-XY')/2$ and $(Z-Z')/2$, which vanish on the even block. The two sets commute, so the gate is $e^{-iH}$ with a single quadratic
\begin{equation}
H=\frac i4\sum_{ab}h_{ab}c_ac_b,\qquad h_{ab}=-h_{ba}\ \text{real}.
\end{equation}

The anticommutator gives
\begin{equation}
[c_bc_d,c_a]=c_b\{c_d,c_a\}-\{c_b,c_a\}c_d=2\delta_{da}c_b-2\delta_{ba}c_d ,
\end{equation}
and therefore
\begin{equation}
i[H,c_a]=-\frac14\Big(2\sum_b h_{ba}c_b-2\sum_d h_{ad}c_d\Big)=\sum_b h_{ab}c_b .
\end{equation}
With $c_a(t)=e^{iHt}c_ae^{-iHt}$ this is the linear equation $\dot c_a=\sum_b h_{ab}c_b$. At $t=1$,
\begin{equation}
U^\dagger c_aU=\sum_bR_{ab}c_b,\qquad R=e^{h}.
\end{equation}
Since $h$ is real and antisymmetric, $R$ is orthogonal, and $\det R=e^{\mathrm{tr}\,h}=1$. Hence $R\in SO(2n)$. For $U=U_2U_1$ the rotations multiply in the same order, $R=R_2R_1$.

The restriction to neighbours matters. For qubits 1 and 3 the intermediate $Z_2$ does not cancel, and $X_1X_3=-c_2c_3c_4c_5$ is quartic. Under $e^{-i\theta X_1X_3}$ the operator $c_2=Y_1$ becomes $\cos2\theta\,Y_1$ plus a cubic term of weight $\sin^22\theta$, which is 0.515 at $\theta=0.4$ rad. Weight here means the squared coefficient in the expansion in products of Majoranas.

\section{From the rotation to measured probabilities}

Define the covariance matrix
\begin{equation}
\Gamma_{ab}=-\tfrac i2\langle[c_a,c_b]\rangle .
\end{equation}
It is real and antisymmetric, and $\Gamma_{2j-1,2j}=\langle Z_j\rangle$. A matchgate changes it to
\begin{equation}
\Gamma'=R\,\Gamma R^{T}.
\end{equation}
Only four rows and four columns change, so one gate costs $O(n)$ operations. This law is an operator identity and holds for any state.

For a basis input, $\Gamma$ also fixes all higher averages. For an ordered set $A$ of $2m$ indices let $c_A$ be the product of its Majoranas and $\Gamma_A$ the corresponding submatrix. Then
\begin{equation}
\langle(-i)^mc_A\rangle=\mathrm{Pf}\,\Gamma_A .
\label{wick}
\end{equation}
First take a basis state with $Z_j=s_j=\pm1$. Its $\Gamma$ consists of blocks with $\Gamma_{2j-1,2j}=s_j$. If $A$ is made of complete pairs, both sides equal the product of their $s_j$. Otherwise $c_A$ flips at least one qubit and averages to zero, while $\Gamma_A$ has a zero row and its Pfaffian vanishes too.

Now apply a circuit. The rotated operators still anticommute, so their product equals its antisymmetrized form. Expanded in the old $c_b$, terms with a repeated index cancel in pairs, leaving
\begin{equation}
U^\dagger c_AU=\sum_B\det(R_{AB})\,c_B ,
\end{equation}
where $B$ runs over sets of $2m$ indices. To sum the resulting averages, take anticommuting symbols $\eta_a$ with $\eta_a^2=0$ and let $\omega=\frac12\sum\Gamma_{ab}\eta_a\eta_b$. The Pfaffian is defined by
\begin{equation}
\omega^m/m!=\sum_B\mathrm{Pf}(\Gamma_B)\,\eta_B .
\end{equation}
Substitute $\eta_b=\sum_{a\in A}R_{ab}\xi_a$. On the left, $\omega$ acquires the matrix $(R\Gamma R^T)_A$; on the right, $\eta_B$ becomes $\det(R_{AB})\xi_A$. Comparing coefficients,
\begin{equation}
\mathrm{Pf}(R\Gamma R^T)_A=\sum_B\det(R_{AB})\,\mathrm{Pf}\,\Gamma_B ,
\end{equation}
which is Eq.~(\ref{wick}) for the output state. States that obey it are called Gaussian, and the equation is Wick's theorem.

Let $S$ be a set of $m$ measured qubits with outcomes $s_k=\pm1$. Expanding the projectors,
\begin{equation}
p(s)=\Big\langle\prod_{k\in S}\frac{1+s_kZ_k}{2}\Big\rangle
=2^{-m}\sum_{T\subseteq S}\Big(\prod_{k\in T}s_k\Big)\mathrm{Pf}\,\Gamma_T .
\end{equation}
This sum has $2^m$ terms, but it is itself one Pfaffian. Let $M_s$ be the covariance matrix of the measured basis state. Because $\omega_\Gamma$ and $\omega_M$ commute, $e^{\omega_\Gamma+\omega_M}=e^{\omega_\Gamma}e^{\omega_M}$. The highest coefficient gives
\begin{equation}
\mathrm{Pf}(\Gamma_S+M_s)=\sum_{T\subseteq S}\mathrm{Pf}(\Gamma_T)\prod_{k\in S\setminus T}s_k .
\end{equation}
Only complete pairs contribute to $M_s$, and moving pairs costs no sign. Multiplying by $\prod_{k\in S}s_k$ and using $s_k^2=1$ turns the last product into one over $T$. Thus
\begin{equation}
p(s)=2^{-m}\Big(\prod_{k\in S}s_k\Big)\mathrm{Pf}(\Gamma_S+M_s),\qquad
p(s)^2=\frac{\det(\Gamma_S+M_s)}{4^m}.
\label{prob}
\end{equation}
A determinant takes $O(m^3)$ operations. Outcomes can be sampled qubit by qubit from ratios of such probabilities. For a random six-qubit matchgate circuit, all 16 outcome probabilities on qubits 1, 3, 4 and 6 were tested against the state vector and agreed with Eq.~(\ref{prob}).

\section{An Ising circuit on 8 and 100 qubits}

Start from $|0\cdots0\rangle$. One step applies $e^{-i\theta XX'}$ on all bonds and then $e^{-i\phi Z}$ on all qubits, with the round values $\theta=0.4$ rad and $\phi=0.5$ rad. There are six steps.

For one bond, $H=\theta XX'=-i\theta c_2c_3$. The general form contains this pair twice, as $\frac i2h_{23}c_2c_3$, so $h_{23}=-2\theta$ and
\begin{equation}
R_{22}=\cos2\theta=0.6967,\qquad R_{23}=-\sin2\theta=-0.7174 .
\end{equation}
In the first step qubit 1 has one bond, and only $c_2$ of its two Majoranas turns. The initial $\Gamma_{13}$ is zero, so $\langle Z_1\rangle=R_{22}\Gamma_{12}=0.697$. For an interior qubit both Majoranas turn, each with a different neighbour, and $\langle Z_4\rangle=\cos^22\theta=0.485$. The $Z$ gates leave these values unchanged.

After six steps on eight qubits, the probability of finding all zeros is 0.3819, both from the state vector and from Eq.~(\ref{prob}). For 100 qubits no state vector is available, but $\langle Z_1\rangle$ can still be tested on a shorter chain. Traced backwards, each layer of bonds lets $Z_1$ spread by one site, so after six steps it depends on qubits 1 to 7 alone. The 100-qubit covariance matrix must therefore give the same $\langle Z_1\rangle$ as the eight-qubit state vector, and both give 0.5823.

Near the middle of the long chain $\langle Z_{50}\rangle=0.5756$. The probability of all zeros is $10^{-6.09}\approx8\times10^{-7}$. If the outcomes were independent and every qubit had the central value, it would be $[(1+0.5756)/2]^{100}\approx10^{-10.4}$. Single-qubit averages alone thus miss it by about four orders of magnitude, whereas the determinant includes the correlations.

\section{What SWAP does}

SWAP leaves $|00\rangle$ and $|11\rangle$ alone and exchanges $|01\rangle$ and $|10\rangle$. It is $G(I,X)$, with determinants $1$ and $-1$. To see how much this matters, let
\begin{equation}
\det A/\det B=e^{i\chi},\qquad E=e^{i\chi ZZ'/4}.
\end{equation}
$E$ equals $e^{i\chi/4}$ on the even block and $e^{-i\chi/4}$ on the odd block, so its determinants have the ratio $e^{i\chi}$. Any $G(A,B)$ is therefore a matchgate times $E$. Each of the four local Majoranas anticommutes with $ZZ'$, so $E^\dagger c_b=c_bE$ and
\begin{equation}
E^\dagger c_bE=c_bE^2=\cos\frac\chi2\,c_b+i\sin\frac\chi2\,c_bZZ' .
\end{equation}
The last operator is cubic, because $ZZ'$ contains all four Majoranas and one of them cancels. The cubic weight is
\begin{equation}
w_3=\sin^2(\chi/2).
\label{leak}
\end{equation}
For a matchgate it is zero. SWAP has $\chi=\pi$ and $w_3=1$: nothing linear remains. Directly,
\begin{equation}
c_{2j-1}\to Z_jc_{2j+1},\quad c_{2j}\to Z_jc_{2j+2},\quad
c_{2j+1}\to Z_{j+1}c_{2j-1},\quad c_{2j+2}\to Z_{j+1}c_{2j}.
\end{equation}

The covariance matrix contains products of two Majoranas, and there the damage is more selective. Inside the swapped pair, $Z$ and $Z'$ change places, $XX'$ and $YY'$ stay, and $XY'$ and $YX'$ change places. All remain quadratic, so two qubits alone show no failure in $\Gamma$. With an outside Majorana $c_e$, however,
\begin{equation}
-ic_{2j-1}c_e\to-iZ_jc_{2j+1}c_e=-c_{2j-1}c_{2j}c_{2j+1}c_e .
\label{quartic}
\end{equation}
The new covariance needs a quartic average of the old state, which the old covariance need not determine. An explicit pair of states shows this:
\begin{equation}
\rho_\pm=\tfrac18(1\pm Z_1Y_2X_3),\qquad Z_1Y_2X_3=c_1c_2c_3c_5 .
\end{equation}
Both have $\Gamma=0$. Exchanging qubits 1 and 2 turns the operator into $Y_1Z_2X_3=ic_1c_5$, so that $\Gamma_{15}=\mp1$. The same covariance before the gate leads to values that differ by 2 after it.

\subsection{The first SWAP and the second}

If the state before the SWAP is Gaussian, Eq.~(\ref{wick}) supplies the missing average:
\begin{equation}
\langle-c_ac_bc_dc_e\rangle=\Gamma_{ab}\Gamma_{de}-\Gamma_{ad}\Gamma_{be}+\Gamma_{ae}\Gamma_{bd}.
\end{equation}
Later matchgates rotate the new $\Gamma$ as before. One SWAP in a matchgate circuit thus does no harm to $\Gamma$ or to $\langle Z_k\rangle$. Joint probabilities of several qubits are not covered: Eq.~(\ref{prob}) rests on Wick's theorem for the output state and can already fail after one SWAP. But its output need not be Gaussian, and then a second SWAP asks for quartic averages that Wick's theorem no longer gives.

The eight-qubit circuit shows the sequence. Keep all angles and steps fixed, exchange qubits 3 and 4 after step 2, and exchange qubits 4 and 5 after step 4. A pure Gaussian state has $\Gamma\Gamma^T=1$, hence $\sum_{ab}\Gamma_{ab}^2/(2n)=1$. After the first SWAP this quantity is 0.861, so the state is not Gaussian. Its covariance, computed with Wick's theorem, is nevertheless correct to rounding and remains so until the second SWAP. Immediately after that one, the largest absolute error in an element of $\Gamma$ is 0.072.

At the end of the circuit:
\begin{center}
\begin{tabular}{cccc}
$k$ & no SWAP & two SWAPs, state vector & two SWAPs, Wick\\
1 & 0.582 & 0.595 & 0.595\\
2 & 0.582 & 0.468 & 0.469\\
3 & 0.677 & 0.492 & 0.468\\
4 & 0.711 & 0.559 & 0.574\\
8 & 0.582 & 0.542 & 0.542
\end{tabular}
\end{center}
The largest error is 0.024, at $k=3$, or about 5\% of the correct value. Qubits 1 and 8 show none, for a geometric reason. By Eq.~(\ref{quartic}) the false entries connect qubit 4 or 5 to another qubit. Two steps remain, so $Z_1$ depends on qubits 1 to 3 and $Z_8$ on qubits 6 to 8, and neither set contains a false entry. Correct values at the ends of a chain are therefore no evidence that the interior is correct.

\section{From a failed method to a hard problem}

In the Heisenberg picture, matchgates keep $Z_k$ within the $n(2n-1)$ products of two Majoranas. A SWAP maps one product to one product and raises its degree by at most 2, since inside the pair it turns one factor into three, or three into one, and preserves the numbers two and four. With $k$ SWAPs the degree is at most $2k+2$. For fixed $k$ the number of products is polynomial in $n$, and their averages in a basis state are immediate. The cost grows with the number of SWAPs.

Without a limit on that number, nearly the whole even operator space opens for $n\ge3$. Conjugating a quadratic generator by SWAP gives a quartic one, and rotations carry it to every other quartic product. Two even products that share an odd number $r$ of factors anticommute, and their commutator has degree $d+d'-2r$. A quartic sharing one factor with a product of degree $d$ thus yields degree $d+2$, up to $2n-2$. Degree $2n$ is the total parity. Two even products could yield it only if they shared no factor, but then they commute. Excluding the parity and the identity, the number of products is
\begin{equation}
2^{2n-1}-2 .
\end{equation}
In random circuits on 3, 4 and 5 qubits, $Z_1$ spread over 15, 28 and 45 products with matchgates alone, and over 30, 126 and 510 once SWAPs were included. These are the full counts in both cases.

A large operator space still does not prove hardness. A circuit of SWAPs alone breaks the linear closure and merely relabels qubits. The stronger argument is that matchgates and SWAP together can run any quantum circuit. Encode a logical qubit in two neighbours, $0\to00$ and $1\to11$. Any one-qubit gate $V$ is then the matchgate $G(V,V)$. For a two-qubit gate, multiply block by block:
\begin{equation}
\mathrm{SWAP}\cdot G(Z,X)=G(I,X)\,G(Z,X)=G(Z,I)=\mathrm{diag}(1,1,1,-1).
\end{equation}
This is the controlled-$Z$ gate, and $G(Z,X)$ is a matchgate because both determinants are $-1$. Applied to the last qubit of one code pair and the first of the next, it is a logical controlled-$Z$. One-qubit gates and controlled-$Z$ between neighbours are universal. The overhead is two physical qubits per logical one and one SWAP per controlled-$Z$.

An efficient classical simulation of all matchgate circuits with SWAPs would therefore simulate every quantum computation efficiently. That is believed impossible, but it is not proved. The statement concerns the whole family; a particular circuit with many SWAPs may still be easy.

\section{What to do in practice}

Before trusting the covariance method, check that the input is a basis state, that every one-qubit gate is a $Z$ rotation, that every two-qubit gate preserves parity and acts on neighbours in the chosen order, and that its two determinants agree. If only the determinants disagree, Eq.~(\ref{leak}) gives the cubic weight. This is a squared coefficient. The coefficient itself is $\sin(\chi/2)$, and the error in a measured average is in general of first order in $\chi$, so for small $\chi$ it can be much larger than $w_3$.

SWAPs directly after the input or directly before the measurement can be removed by relabelling qubits. If a SWAP in the middle was meant to exchange fermionic modes, the right gate is $G(Z,X)$, which takes $c_{2j-1}$ to $c_{2j+1}$ and $c_{2j}$ to $c_{2j+2}$ without a string and stays within the method. If the qubits themselves must be exchanged, the two gates are not interchangeable: they differ by the sign of $|11\rangle$. A few true SWAPs can be handled by following products of higher degree, at the growing cost given above.

On hardware, a residual coupling can spoil the equality of determinants. Coupled superconducting qubits can have a residual shift $\zeta$ of the $|11\rangle$ level. Since $|11\rangle\langle11|=(1-Z-Z'+ZZ')/4$, it produces one-qubit $Z$ rotations, which are matchgates and are taken here as corrected, and a $ZZ'$ term, which gives $|\chi|=2\pi\zeta t$ in a time $t$. For roughly $\zeta=100$ kHz and $t=50$ ns, $|\chi|\approx0.03$ rad and $w_3\approx2\times10^{-4}$ per gate, which corresponds to a cubic coefficient $\sin(|\chi|/2)\approx0.016$; the shift of an average scales with this coefficient, not with $w_3$. Since $\|E-1\|\le|\chi|/4$, one such error moves any $\langle Z_k\rangle$ by at most $|\chi|/2\approx0.016$, against values near 0.6 in the example. The eight-qubit circuit has 42 bond gates. If the coupling acts only during the gate on its own bond, adding their bounds gives about 0.7, which is as large as the values themselves and so of little use; the actual shift was not computed. A coupling that stays on while neighbouring bonds are driven adds further errors. Noise and readout errors are also absent from the model. A processor that disagrees with the covariance result may thus be showing residual coupling, miscalibrated gate angles, noise or several of these, and the comparison alone does not separate them.

The full set of computed values is in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
XX angle theta = 0.4 rad, Z angle phi = 0.5 rad
steps = 6, small chain = 8 qubits, large = 100 qubits
XX gate rotation: R_22 = 0.696707, R_23 = -0.717356
after 1 step: <Z_1> = 0.696707, <Z_4> = 0.485400
8 qubits, 6 steps: P(all 0), state vector = 0.38193429
8 qubits, 6 steps: P(all 0), determinant  = 0.38193429
<Z_1> after 6 steps, 8-qubit state vector = 0.58231492
<Z_1> after 6 steps, 100-qubit covariance = 0.58231492
<Z_50> after 6 steps, 100-qubit covariance = 0.57555910
100 qubits: log10 P(all 0) = -6.0937
100 qubits: independent covariance entries = 19900
100 qubits: state-vector amplitudes = 1.268e+30
cubic weight of SWAP c_1 SWAP = 1.000000
cubic weight, XX on qubits 1 and 3, 0.4 rad = 0.514600
equal-covariance pair: split after SWAP = 2.000000
strings reached by Z_1: qubits, matchgates only, with SWAPs
  3  15  30
  4  28  126
  5  45  510
encoded universal circuit: largest error = 0.0e+00
SWAP (3,4) after step 2, SWAP (4,5) after step 4, 8 qubits:
sum Gamma^2/(2n), no SWAP = 1.000000
sum Gamma^2/(2n), after first SWAP = 0.861118
largest Wick error in Gamma, after first SWAP = 1.4e-15
largest Wick error, just before second SWAP = 2.4e-15
largest Wick error, just after second SWAP = 0.071961
final <Z_k>: k, no SWAP, two SWAPs exact, two SWAPs by Wick
  1  +0.582315  +0.594906  +0.594906
  2  +0.581609  +0.468243  +0.469281
  3  +0.677367  +0.491688  +0.468070
  4  +0.710863  +0.559181  +0.573514
  5  +0.710863  +0.608047  +0.601823
  6  +0.677367  +0.658443  +0.648409
  7  +0.581609  +0.612167  +0.604724
  8  +0.582315  +0.542345  +0.542345
largest final error in <Z_k> = 0.023618
\end{verbatim}
